# Mark-Helfrich Space-Charge Current in an Insulator with Exponential Traps

A hafnium dioxide film between two electrodes should block current. If one contact injects electrons freely, however, they enter the film and most of them fall into traps. The trapped electrons carry no current, but their charge opposes further injection. Raising the voltage holds more charge in the film. If the traps extend deep enough below the conduction band, the added charge fills shallower traps and leaves a larger fraction of the electrons free to move. The current then rises faster than the square of the voltage. How much faster depends on how the traps are distributed in energy.

Let the film occupy \(0<x<d\), with the injecting cathode at \(x=0\). Electrons move towards positive \(x\), and \(E\) denotes the magnitude of the electric field driving them. The current density \(J\) is also a magnitude. SI units are used in the equations. The free electrons have density \(n\) and constant mobility \(\mu\); the film has constant permittivity \(\varepsilon_s\). One carrier type is present, and the state is steady.

Measure the depth \(w\) of a trap downward from the local conduction-band edge. The trap density per unit depth is

\[
g(w)=\frac{H}{kT_t}e^{-w/kT_t},\qquad T_t=lT,\qquad l>1,
\]

where \(H\) is the total trap density, \(T\) the film temperature and \(T_t\) the temperature that characterizes the distribution. The depth is allowed to run to infinity, which requires the gap to extend several \(kT_t\) below the quasi-Fermi level introduced next. The traps are neutral when empty, and their filling before injection is neglected. A filled trap then contributes one electron charge to the space charge.

Band and traps are assumed to be in local equilibrium, with a common quasi-Fermi level at depth \(\phi\). For a nondegenerate band with effective density of states \(N_c\),

\[
n=N_c\theta,\qquad \theta=e^{-\phi/kT}.
\]

A trap at depth \(w\) is occupied with probability \([1+e^{(\phi-w)/kT}]^{-1}\), with the degeneracy factor taken as one. A factor \(g_d\) favouring the filled state would divide the final current by \(g_d\). The trapped density is

\[
n_t=\int_0^\infty \frac{H}{kT_t}\,
\frac{e^{-w/kT_t}}{1+e^{(\phi-w)/kT}}\,dw .
\]

Put \(t=e^{-w/kT_t}\). Then \(dt=-t\,dw/kT_t\), and \(e^{-w/kT}=t^l\) because \(T_t/T=l\). The exponential in the denominator becomes \(t^l/\theta\), so

\[
n_t=H\int_0^1\frac{dt}{1+t^l/\theta}.
\]

For small \(\theta\) the integrand falls off near \(t=\theta^{1/l}\), well below the upper limit. Extend that limit to infinity and set \(t=\theta^{1/l}s\):

\[
n_t\simeq HG\,\theta^{1/l},\qquad
G=\int_0^\infty\frac{ds}{1+s^l}.
\]

To evaluate \(G\), let \(u=1/(1+s^l)\), so that \(s=[(1-u)/u]^{1/l}\) and

\[
ds=-\frac1l\left(\frac{1-u}{u}\right)^{1/l-1}\frac{du}{u^2}.
\]

The limits \(s=0,\infty\) become \(u=1,0\), and reversing them removes the minus sign. The result is a beta integral:

\[
G=\frac1l\int_0^1u^{-1/l}(1-u)^{1/l-1}du
=\frac1l\,\Gamma\!\left(1-\frac1l\right)\Gamma\!\left(\frac1l\right)
=\frac{\pi/l}{\sin(\pi/l)} .
\]

The last equality is the reflection formula for the gamma function. Replacing the Fermi function by a step at the quasi-Fermi level gives \(G=1\). Thermal smearing changes the prefactor but leaves the power of \(\theta\) unchanged.

The part added by extending the integral is, to leading order in \(\theta\),

\[
H\theta\int_1^\infty t^{-l}dt=\frac{H\theta}{l-1}.
\]

This integral converges for \(l>1\), as does the one for \(G\). Relative to the retained term the error is \(\theta^{1-1/l}/[(l-1)G]\), which must be small. A value of \(l\) just above one therefore demands a very small \(\theta\) before the power law holds.

Now neglect diffusion, and neglect free charge beside trapped charge. The drift current is

\[
J=e\mu nE=e\mu N_c\theta E,
\qquad\text{so}\qquad
\theta=\frac{J}{e\mu N_cE}.
\]

The field component along positive \(x\) is \(-E\), and the charge density is \(-en_t\). The two minus signs cancel in Poisson's equation:

\[
\frac{dE}{dx}=\frac{en_t}{\varepsilon_s}
=\frac{eHG}{\varepsilon_s}
\left(\frac{J}{e\mu N_cE}\right)^{1/l}.
\]

In a steady state \(J\) is independent of \(x\). Multiplying by \(E^{1/l}\) separates the variables:

\[
E^{1/l}\frac{dE}{dx}=A,\qquad
A=\frac{eHG}{\varepsilon_s}
\left(\frac{J}{e\mu N_c}\right)^{1/l}.
\]

An ohmic cathode supplies as many electrons as the film can accept. In the drift model this is expressed by \(E(0)=0\): the injected charge has screened the field at the contact completely. Integrating from the cathode gives

\[
\frac{l}{l+1}E^{(l+1)/l}=Ax,
\qquad
E(x)=\left[\frac{l+1}{l}Ax\right]^{l/(l+1)} .
\]

The voltage is the integral of this field. Since \(1+l/(l+1)=(2l+1)/(l+1)\),

\[
V=\int_0^dE\,dx=\frac{l+1}{2l+1}\,E(d)\,d,
\qquad
E(d)=\frac{2l+1}{l+1}\frac Vd .
\]

The anode field is thus between 1.5 and 2 times the mean field for \(l>1\). To obtain the current, raise the integrated field equation at \(x=d\) to the power \(l\):

\[
E(d)^{l+1}=\left(\frac{l+1}{l}\right)^lA^ld^l,
\qquad
A^l=\left(\frac{eHG}{\varepsilon_s}\right)^l\frac{J}{e\mu N_c}.
\]

Solving for \(J\) gives

\[
J=e\mu N_c
\left[\frac{\varepsilon_sl}{eHG(l+1)}\right]^l
\frac{E(d)^{l+1}}{d^l}.
\]

Inserting the anode field contributes another factor \(d^{-(l+1)}\), and the result is

\[
\boxed{
J=e\mu N_c
\left[\frac{\varepsilon_sl}{eHG(l+1)}\right]^l
\left(\frac{2l+1}{l+1}\right)^{l+1}
\frac{V^{l+1}}{d^{2l+1}}
}
\]

The voltage exponent is \(l+1\) and the inverse-thickness exponent is \(2l+1\). One power of \(V\) comes from the drift velocity. The other \(l\) powers come from the free density: the stored charge density scales as \(V/d^2\), and the free density varies as its \(l\)th power.

The two exponents are linked by a more general property of drift transport. Write \(x=d\xi\) and \(E=(V/d)F(\xi)\), and let the total space-charge density be any local function \(\rho(n)\). With constant mobility, \(n=(Jd/V)/(e\mu F)\), and Poisson's equation becomes

\[
\frac{dF}{d\xi}=\frac{d^2}{\varepsilon_sV}\,
\rho\!\left(\frac{Jd/V}{e\mu F}\right),
\qquad F(0)=0,\qquad \int_0^1F\,d\xi=1.
\]

Thickness, voltage and current enter only through \(V/d^2\) and \(Jd/V\). The integral condition fixes the second as a function of the first. If that function is a power, \(Jd/V\propto(V/d^2)^{m-1}\), then \(J\propto V^m/d^{2m-1}\). Setting \(m=l+1\) gives \(2m-1=2l+1\). Diffusion breaks this scaling because it introduces the thermal voltage \(kT/e\).

The condition \(l>1\) can be understood by seeing what replaces the law below it. For \(l<1\) and \(\theta\) small enough that \(\theta^{1/l-1}\ll1\), the integral for \(n_t\) is dominated by shallow traps with \(t\) of order one. There the 1 in the denominator may be dropped:

\[
n_t\simeq H\theta\int_0^1t^{-l}dt=\frac{H\theta}{1-l}.
\]

Trapped and free densities are now proportional, so the total density is \(Kn\), with \(K=1+H/[(1-l)N_c]\). Poisson's equation gives

\[
E\frac{dE}{dx}=\frac{KJ}{\varepsilon_s\mu},
\qquad E=\left(\frac{2KJx}{\varepsilon_s\mu}\right)^{1/2},
\qquad
V=\frac23\left(\frac{2KJ}{\varepsilon_s\mu}\right)^{1/2}d^{3/2}.
\]

Squaring the voltage and solving for the current yields

\[
J=\frac{9\varepsilon_s\mu}{8K}\frac{V^2}{d^3}.
\]

A numerical drift solution for \(l=0.6\), with the full occupation function and the free charge retained, gives local exponents 2.002 and 3.005 at 0.03 V and 100 nm. The other parameters are those of the example below. Continuing the exponent \(l+1\) to this case would have given 1.6. The voltage is close to \(kT/e\), where diffusion could not be neglected in a real film, so these figures check only the drift formula.

With \(K=1\) the same formula is the Mott-Gurney law. It is reached formally in the opposite limit, when all traps are full and free charge greatly exceeds trapped charge. Because the traps begin at the band edge, filling them all needs \(\theta>1\), outside the nondegenerate range assumed above. Full traps alone would produce a field \(eHx/\varepsilon_s\) and a voltage

\[
V_{\rm fill}=\frac{eHd^2}{2\varepsilon_s}.
\]

The exponential-trap law requires a voltage well below this value.

For a worked case, take a 100 nm HfO2 gate insulator of the kind that might be used in a thin-film transistor, with 10 V across it at 300 K. The round, rough parameters are relative permittivity 20, \(N_c=10^{19}\) cm\(^{-3}\), \(\mu=1\) cm\(^2\)/Vs, \(H=3\times10^{19}\) cm\(^{-3}\) and \(T_t=1500\) K. Then \(l=5\), \(kT_t=0.129\) eV and \(G=1.069\). The predicted exponents are 6 and 11.

The mean field is 1 MV/cm, so the anode field is \(11/6=1.83\) MV/cm. The field profile gives \(dE/dx=lE/[(l+1)x]\), and hence at the anode

\[
n_t(d)=\frac{\varepsilon_s}{e}\,\frac56\,\frac{E(d)}d
=1.69\times10^{18}\ {\rm cm}^{-3}.
\]

The trap relation then gives the free fraction,

\[
\theta(d)=\left[\frac{n_t(d)}{HG}\right]^5
=\left[\frac{1.69\times10^{18}}
{1.069\times3\times10^{19}}\right]^5
=4.05\times10^{-7}.
\]

The quasi-Fermi level lies 0.381 eV below the band edge at the anode, and the free density there is \(4.05\times10^{12}\) cm\(^{-3}\). The current follows as

\[
J=(1.602\times10^{-19}\,{\rm C})
(1\,{\rm cm^2/Vs})
(4.05\times10^{12}\,{\rm cm^{-3}})
(1.83\times10^6\,{\rm V/cm})
=1.19\ {\rm A/cm^2},
\]

or \(1.19\times10^4\) A/m\(^2\). With \(G=1\) it would be 1.66 A/cm\(^2\). A 7% change in the trapped charge at given \(\theta\) has become a 28% reduction of the current, because \(J\propto G^{-l}\).

The drift equations were also solved numerically with the full occupation function and the free charge, without using the power law. On a converged integration mesh the current lies below the formula by \(1.4\times10^{-5}\) of its value (the \(7\times10^{-5}\) in the printed output is mostly the error of its coarser mesh), and the local exponents are 5.9999 and 10.9999. The trap-filled voltage is 136 V, far above the applied 10 V. The film would break down long before that voltage, so the Mott-Gurney limit is out of reach here. Within the drift model, the approximations made for the charge are therefore excellent in this example.

Diffusion is a different matter. With the Einstein relation, the current becomes

\[
J=e\mu\left(nE-\frac{kT}{e}\frac{dn}{dx}\right).
\]

Near the cathode \(n\) decreases with \(x\), so diffusion helps the electrons into the film. The applied voltage is now the drop of the quasi-Fermi level divided by \(e\), which is the integral of \(J/(e\mu n)\). This equation was solved numerically together with Poisson's equation and the same power law for the trapped charge. The cathode density was set to \(0.1N_c\), and no accumulation layer was included at the anode. The original current then needs 8.19 V instead of 10 V. At 10 V the current is 3.4 A/cm\(^2\), which is 2.8 times the drift result; at 2.5 V the factor is 11.5.

An estimate shows why so large a correction is plausible. In an accumulation layer without current, \(E=(kT/e)\,d\ln n/dx\). Since \(n_t\propto n^{1/l}\), this equals \((kT_t/e)\,d\ln n_t/dx\). The trapped charge therefore responds on the energy scale \(kT_t\), which is \(l\) times the thermal energy. Poisson's equation then supplies a screening length. Evaluated with the anode charge density of the drift solution, it is

\[
\lambda=\left(\frac{\varepsilon_skT_t}{e^2n_t(d)}\right)^{1/2},
\qquad
\frac{\lambda}{d}=(l+1)
\left[\frac{kT}{(2l+1)eV}\right]^{1/2}.
\]

The second form follows from \(en_t(d)=\varepsilon_sl(2l+1)V/[(l+1)^2d^2]\) and \(T_t=lT\). At 10 V it gives \(\lambda=9\) nm. If diffusion carries electrons across about one such length at little cost in voltage, the effective thickness falls by 9%. The eleventh power turns this into a current factor of about 2.9. At 2.5 V the length doubles and the estimate becomes about 9. These figures support the scale of the effect, but they do not determine the layer's width, which also depends on the contact density.

For the correction to be small, \((2l+1)\lambda/d\) must be small. Squaring this condition gives

\[
eV\gg(2l+1)(l+1)^2kT .
\]

For \(l=5\) at 300 K the right side is about 10 eV, so the example does not satisfy it. In this estimate, a thicker film at the same voltage brings no improvement, because \(\lambda\) grows in proportion to \(d\). With the cathode density held at \(0.1N_c\), the drift-diffusion equations make a thicker film worse: the factor at 10 V is 1.65 at 50 nm and 3.5 at 200 nm. The consequence for reading data is direct. Between 2.5 and 10 V the mean voltage exponent with diffusion is 4.99. Interpreting it as \(l+1\) would give \(l\approx4\) and \(T_t\approx1200\) K, although the calculation used 1500 K. The value depends on the contacts. Changing the cathode density from \(10^{-4}N_c\) to \(N_c\) moves the exponent only from 4.90 to 5.00, while the factor at 10 V goes from 1.6 to 3.1. Fixing the anode density at \(0.1N_c\) as well raises the factors to 3.3 at 10 V and 23 at 2.5 V and lowers the exponent to 4.61. The exponent 6 belongs to the drift limit with an unlimited density of electrons at the contact. This calculation meets neither condition.

Set beside real HfO2 films, one doubtful assumption is the ohmic contact. A thermionic supply equal to 1.19 A/cm\(^2\) requires a barrier no higher than about 0.41 eV, using the free-electron Richardson constant and no field lowering. An ohmic contact needs a lower barrier still: at 0.41 eV the equilibrium density at the contact, \(N_c\) times the Boltzmann factor of the barrier, is only about \(10^{12}\) cm\(^{-3}\), less than the free density found at the anode. Common metal electrodes have barriers of roughly 1 eV or more. Over a 1 eV barrier the same estimate supplies \(1.7\times10^{-10}\) A/cm\(^2\), nearly ten orders of magnitude less than the bulk law asks for. Tunnelling and barrier lowering can raise that supply, but the bulk law cannot be assumed to set the leakage. Good insulating films leak far less than 1 A/cm\(^2\) at 1 MV/cm. The film here is also much thicker than the few-nanometre layers in logic transistors, and its trap density is an assumed value. The exponential distribution is also an assumption here; defect levels clustered at particular depths would give a different current-voltage curve. The anode field is 0.46 of a rough breakdown field of 4 MV/cm, which leaves little room to reach the drift limit by raising the voltage.

The charge state of the traps matters as well. An empty trap that is positively charged attracts the escaping electron, and a field \(E\) lowers the escape barrier by the Poole-Frenkel amount \([e^3E/(\pi\varepsilon_{\rm opt})]^{1/2}\). For a rough optical relative permittivity of 4 and the mean field of 1 MV/cm, this is about 0.4 eV, comparable with the quasi-Fermi depth at the anode. Field-independent trap depths would then be untenable. The derivation avoids this effect by assuming traps that are neutral when empty.

Neutral traps can still lose electrons by tunnelling into the band. For a trap at depth \(\phi\) in a uniform field, the tunnelling probability has the exponent \(4(2m)^{1/2}\phi^{3/2}/(3\hbar eE)\), where \(m\) is the electron mass in the barrier. With the free-electron mass and the anode values this is 8.8, whereas thermal escape has the exponent \(\phi/kT=14.7\). A smaller mass favours tunnelling further. The local equilibrium assumed between band and traps is therefore doubtful near the anode, and the worked current illustrates the formula rather than predicting the leakage of a real film.

Electrons may also hop through the trap network without entering the band. Traps shallower than the quasi-Fermi depth \(\phi\) are mostly empty, but using them costs thermal energy; the deeper ones are sparse. Take \(R(w)=[4\pi He^{-w/kT_t}/3]^{-1/3}\) as the spacing of traps at least as deep as \(w\). An order-of-magnitude hopping conductivity at low field is

\[
\sigma_h\sim\frac{e^2\nu_0}{kTR}
\exp\!\left[-\frac{2R}{a}-\frac{\phi-w}{kT}\right],
\]

where \(a\) is the localization length and \(\nu_0\) the attempt rate. With \(\nu_0=10^{13}\) s\(^{-1}\), \(a=0.4\) nm and the anode value of \(\phi\), the largest value over \(0\le w\le\phi\) is about 0.02 of the band conductivity. The two become equal at \(a=0.53\) nm. This form holds only if the energy \(eER\) gained over one hop is small compared with \(kT\). Here \(R\) is at least 2.0 nm, so at the anode field the gain is at least \(14kT\). Hops along the field then need much less thermal energy, and the low-field estimate cannot show that the band carries most of the current in this example.

The mobility itself needs the same caution. With the free-electron mass, a scattering time \(\mu m/e\) and the thermal speed, 1 cm\(^2\)/Vs corresponds to a mean free path below 0.1 nm, shorter than the lattice spacing. It is an effective parameter, and its constancy at these fields is an assumption.

Temperature enters through \(l=T_t/T\) even when the trap distribution itself is fixed. At 85 °C, with \(T_t\), \(H\), \(\mu\), \(V\) and \(d\) unchanged and \(N_c\propto T^{3/2}\), \(l\) falls to 4.19. The drift law then gives 12.2 A/cm\(^2\), about ten times the current at 300 K, while its exponents fall to 5.19 and 9.38. Even at 300 K the drift current dissipates 11.9 W/cm\(^2\), so the film temperature would depend on the substrate and on how long the bias is applied. A measurement across temperatures tests the model more severely than one slope: in the drift limit, \(l\) should vary as \(1/T\), and the voltage and thickness exponents should change together. Most of the values quoted here are collected in the numerical output that follows; the others follow from the formulas given or from solving the stated equations with the stated settings.

## Computed values

```
temperature T = 300 K
trap temperature Tt = 1500 K
l = Tt/T = 5.00
trap energy width k Tt = 0.1293 eV
thermal energy kT = 0.02585 eV
thickness d = 100 nm
voltage V = 10.0 V
relative permittivity = 20
trap density H = 3.0e+19 cm^-3
band density Nc = 1.0e+19 cm^-3
mobility = 1.0 cm2/Vs
statistics factor G = 1.0690
current factor G^-l = 0.716
Mark-Helfrich current J = 1.1890 A/cm2
same with G = 1: 1.6595 A/cm2
full-statistics drift current = 1.1889 A/cm2
relative difference full/law - 1 = -6.7e-05
numerical voltage exponent = 5.9999
numerical inverse-thickness exponent = 10.9999
for l = 0.6: exponents 2.002 and 3.005
mean field V/d = 1.000 MV/cm
anode field = 1.833 MV/cm
anode field / rough breakdown field 4 MV/cm = 0.46
stored charge = 3.247 uC/cm2
free fraction theta at anode = 4.048e-07
free density at anode = 4.048e+12 cm^-3
trapped density at anode = 1.689e+18 cm^-3
quasi-Fermi depth at anode = 0.381 eV
trap-filled voltage = 135.7 V
cathode n/Nc in diffusion model = 0.1
voltage for same J with diffusion = 8.19 V
current with diffusion at 10.0 V = 3.382 A/cm2
diffusion current factor at 10.0 V = 2.84
diffusion current factor at 2.5 V = 11.47
mean voltage exponent with diffusion = 4.99
barrier whose thermionic supply equals J = 0.414 eV
thermionic supply over 1 eV = 1.7e-10 A/cm2
optical relative permittivity (rough) = 4
Poole-Frenkel lowering at V/d = 0.379 eV
hopping attempt rate (rough) = 1e+13 s^-1
localization length (rough) = 0.40 nm
hopping/band conductivity = 1.8e-02
localization length for equality = 0.53 nm
Joule power J V = 11.89 W/cm2
l at 358.15 K = 4.188
current at 358.15 K = 12.19 A/cm2
current ratio hot/300 K = 10.25
```
